# Gaussian basis convergence for Dirac ions with point and finite nuclei, part 1

(Sections cited here and not found follow in the second part.)

**Q.** A colleague who computes 1s levels of heavy hydrogen-like ions for us says that her Gaussian basis never seems to be finished when the nucleus is a point charge. What is being solved, and where does the difficulty start?

**A.** I use Hartree atomic units, in which the speed of light is $c=1/\alpha=137.035999$, and I count the energy $E$ from the rest mass. The 1s$_{1/2}$ spinor has a large radial part $P(r)/r$ and a small radial part $Q(r)/r$, normalised by $\int_0^\infty(P^2+Q^2)\,dr=1$. With $D=d/dr-1/r$ and its adjoint $D^\dagger=-d/dr-1/r$, the radial Dirac equations $H\psi=E\psi$ for $\psi=(P,Q)$ are

$$VP+cD^\dagger Q=EP,\qquad cDP+(V-2c^2)Q=EQ .$$

Solving for the derivatives, with $w=(E-V)/c$,

$$P'=\frac{P}{r}+(2c+w)Q,\qquad Q'=-\frac{Q}{r}-wP .\tag{1}$$

For a point nucleus $V=-Z/r$, with $Z<c$. As $r\to0$, $w\to Z/(cr)$ outgrows $2c$ and $E/c$. Inserting $P=P_0r^s$, $Q=Q_0r^s$ and keeping the terms in $r^{s-1}$ gives $(s-1)P_0=(Z/c)Q_0$ and $(s+1)Q_0=-(Z/c)P_0$. Their product is $s^2-1=-Z^2/c^2$, so $s=\pm\gamma$ with $\gamma=\sqrt{1-Z^2/c^2}$. The root $-\gamma$ makes $\int V P^2dr\sim\int r^{-2\gamma-1}dr$ diverge and is rejected.

The ground state follows from the trial form $P=Ar^\gamma e^{-Zr}$, $Q=y_0P$ with constant $y_0$, for which $P'/P=\gamma/r-Z$. In the first equation of (1) the $1/r$ terms give $\gamma-1=(Z/c)y_0$ and the constant terms give $-Z=(2c+E/c)y_0$. Eliminating $y_0$, $2c+E/c=Z^2/[c(1-\gamma)]=c(1+\gamma)$, because $Z^2/c^2=(1-\gamma)(1+\gamma)$. Hence

$$y_0=\frac{(\gamma-1)c}{Z},\qquad E=c^2(\gamma-1).$$

The second equation requires $y_0(\gamma+1)=-Z/c$ from its $1/r$ terms and $Zy_0=E/c$ from its constant terms, and both hold. Since $\int_0^\infty r^{2\gamma}e^{-2Zr}dr=\Gamma(2\gamma+1)/(2Z)^{2\gamma+1}$, the norm fixes $A^2=(2Z)^{2\gamma+1}/[\Gamma(2\gamma+1)(1+y_0^2)]$.

For Hg$^{79+}$, $Z/c=0.583788$, $\gamma=\sqrt{1-0.340808}=0.811906$, $y_0=-0.322196$, $A=614.650$, and $E=18778.865\times(-0.188094)=-3532.19$ Eh, or $-96115.8$ eV. This is the one-electron Dirac value for a fixed point charge, without QED, recoil or nuclear size. Both $P/r$ and $Q/r$ diverge as $r^{\gamma-1}=r^{-0.188}$, and that is where the difficulty starts.

**Q.** Why can Gaussians not follow so mild a divergence?

**A.** The exponents are even-tempered, $\zeta_k=\zeta_1\beta^{k-1}$ for $k=1,\dots,N$, and the large functions are $f_k=re^{-\zeta_kr^2}$. The second Dirac equation gives $Q=cDP/(2c^2+E-V)$, which is $DP/2c$ where $2c^2$ dominates. Restricted kinetic balance takes the small functions from that limit: $Df_k=-2\zeta_kr^2e^{-\zeta_kr^2}$, so $h_k=r^2e^{-\zeta_kr^2}$. Any basis solution $\tilde\psi=(\tilde P,\tilde Q)$ then has $\tilde P/r$ and $\tilde Q/r^2$ equal to finite sums of Gaussians, which are even analytic functions of $r$ and become flat for $r\ll R$, where $R=\zeta_{\max}^{-1/2}$. There are two mismatches inside $R$: $\tilde P/r$ is finite where $P/r$ diverges, and $\tilde Q\sim r^2$ where $Q\sim r^\gamma$. The second arises because the term $-wP\simeq-ZP/(cr)$ in (1) drives $Q$ to the same power of $r$ as $P$, while $D$ acting on a Gaussian function gives $r^2$. A further length enters where $Z/r$ overtakes $2c^2$ in the denominator above, at $r=Z/2c^2$. For mercury that radius is $2.13\times10^{-3}$ bohr, which corresponds to the exponent $4c^4/Z^2=2.2\times10^5$ bohr$^{-2}$.

The matrix elements are elementary. With $p=\zeta_i+\zeta_j$, applying $-d/dp$ to $\int_0^\infty e^{-pr^2}dr=\sqrt\pi/(2p^{1/2})$ gives the overlaps $\langle f_i|f_j\rangle=\sqrt\pi/(4p^{3/2})$ and $\langle h_i|h_j\rangle=3\sqrt\pi/(8p^{5/2})$. The coupling is $\langle h_i|cD|f_j\rangle=-2c\zeta_j\langle h_i|h_j\rangle$. The point-charge attraction needs $\int re^{-pr^2}dr=1/(2p)$ and $\int r^3e^{-pr^2}dr=1/(2p^2)$. The $2N$ roots come from the generalised eigenproblem, and the 1s root $\tilde E$ is the first above the $N$ roots below $-2c^2$, which was tested by full diagonalisation for one basis with $\zeta_{\max}$ near $10^7$.

**Q.** The region inside $R$ holds almost no probability. Why does it cost energy, and in which direction?

**A.** Write the normalised basis solution as $\tilde\psi=\psi+\delta$. It is an eigenvector of the matrix problem, so $\tilde E=\langle\tilde\psi|H|\tilde\psi\rangle$ and $\tilde E-E=\langle\tilde\psi|(H-E)\tilde\psi\rangle$. Of the four terms in the expansion, the two with $(H-E)\psi$ on the right vanish. In $\langle\psi|(H-E)\delta\rangle$ the operator must be moved to the left. The potential and the $1/r$ terms are symmetric and cancel in the difference, and the derivative terms combine to a total derivative:

$$\langle\psi|H\delta\rangle-\langle H\psi|\delta\rangle=c\int_0^\infty(Q\,\delta_P-P\,\delta_Q)'\,dr=c\,[Q\,\delta_P-P\,\delta_Q]_0^\infty .$$

This vanishes at infinity by decay and at the origin at least as fast as $r^{2\gamma}$. What remains is an identity, and one more integration by parts of the same kind merges its two cross terms:

$$\tilde E-E=\int_0^\infty\!\Big[(V-E)\delta_P^2+2c\,\delta_Q D\delta_P+(V-2c^2-E)\delta_Q^2\Big]dr .\tag{2}$$

The probability inside $R$ scales as $\int_0^Rr^{2\gamma}dr\propto R^{2\gamma+1}$, but $V$ and $cD$ each carry $1/r$, so the energy scales with one power of $R$ less.

The direction is not fixed by (2). The last term is negative, since $V-2c^2-E=V-c^2(1+\gamma)<0$, and the cross term can have either sign. In the Schrödinger problem the basis energy is an upper bound; here (2) gives no such bound, and the sign has to be read from the calculation. For mercury with $\zeta_1=40$ bohr$^{-2}$ and $\beta=1.6$ every error in the numerical output is positive, which is an observation for this basis and this state. The identity was tested by quadrature at $N=52$, $\zeta_{\max}=1.028\times10^{12}$: both sides are $4.83359\times10^{-5}$ Eh, measured from the closed-form energy.

**Q.** That is a dimensional hint. Can the rate of convergence be derived?

**A.** Yes, under two assumptions that I name as they enter. For $r\ll Z/2c^2$ the constants $E$ and $2c^2$ are negligible beside $Z/r$, and $H-E$ reduces to

$$H_0=\begin{pmatrix}-Z/r& cD^\dagger\\ cD&-Z/r\end{pmatrix},$$

which is homogeneous: if $u_\lambda(r)=u(\lambda r)$, then $H_0u_\lambda=\lambda\,(H_0u)_\lambda$. When $R\ll Z/2c^2$ the tight end of the basis lies in this region. There the matrix equations read $\langle\chi|H_0|\tilde\psi_N\rangle=0$ for every basis function $\chi$ with exponent $\zeta_{\max}\beta^{-m}$, $m=0,1,2,\dots$, and for $r\gg R$ the solution must join $Ar^\gamma(1,y_0)$. The dilation $r\to\sqrt\beta\,r$ multiplies every exponent by $\beta$, so it maps this set of functions onto the set for $N+1$. By homogeneity it preserves the equations, and it turns $Ar^\gamma$ into $\beta^{\gamma/2}Ar^\gamma$. The first assumption is that this inner problem has a unique solution. Then $\tilde\psi_{N+1}(r)=\beta^{-\gamma/2}\tilde\psi_N(\sqrt\beta\,r)$. The exact inner solution $Ar^\gamma(1,y_0)$ obeys the same relation, so the difference does too, and

$$\delta_N(r)=AR^\gamma F(r/R)$$

with one two-component function $F$ that depends on $\beta$ and $Z/c$ but not on $N$. In (2), with $x=r/R$, the two factors $\delta$ give $A^2R^{2\gamma}$, the operator gives $1/R$ and $dr$ gives $R$:

$$\tilde E_N-E\simeq A^2K\,R^{2\gamma}=C\,\zeta_{\max}^{-\gamma},\qquad K=\int_0^\infty F^{T}H_0F\,dx .\tag{3}$$

At small $x$ the integrand behaves as $x^\gamma$ and is integrable: $F$ goes as $x^\gamma$, while $H_0F$ tends to a constant because $H_0$ annihilates the exact inner solution. The second assumption is that it converges at large $x$, so that the error is made near $r\sim R$. At $N=52$, where $R=9.861\times10^{-7}$ bohr, the share of $\langle\delta|(H-E)\delta\rangle$, the form of (2) before its cross terms are merged, is 0.9982 inside $10R$ and 1.0000 inside $1000R$; the latter was tested against 1 to 5 %. The dropped constants contribute terms like $2c^2\int\delta_Q^2\,dr\propto R^{2\gamma+1}$, a relative correction of order $R$ by power counting. This counting needs $\gamma>1/2$: a tail of $F$ along the second solution $x^{-\gamma}$ is square-integrable at large $x$ in that case and not otherwise.

Equation (3) has three consequences. Each added tight function multiplies the error by $\beta^{-\gamma}$. An accuracy $\epsilon$ needs $\zeta_{\max}=(|C|/\epsilon)^{1/\gamma}$, so each decade costs $\ln10/(\gamma\ln\beta)$ functions. And the central value of $\tilde P/r$ scales as $AR^{\gamma-1}\propto\zeta_{\max}^{(1-\gamma)/2}$, so it grows without limit as the basis is extended.

**Q.** How well do the mercury numbers follow this?

**A.** The ratio of errors from $N=52$ to $53$ is 0.68277, and $\beta^{-\gamma}=\exp(-0.811906\times0.47000)=0.68277$. The power was also measured from differences of successive basis energies near $\zeta_{\max}=10^{12}$, which uses neither $\gamma$ nor the exact energy. It is 0.8119 for $Z=80$, 0.9311 for a model charge $Z=50$ with $\gamma=0.9311$, and 0.5963 for a model charge $Z=110$ with $\gamma=0.5964$; each was tested against its $\gamma$ to 0.01. The central value grows with power 0.0941, against $(1-\gamma)/2=0.0940$.

The constant is $C=2.7355\times10^5$ in atomic units, so $K=C/A^2=2.7355\times10^5/3.7779\times10^5=0.724$ Eh bohr for $\beta=1.6$. For $\epsilon=10^{-6}$ Eh, which is $3\times10^{-10}$ of the binding energy, $\ln(C/\epsilon)=26.335$, and $26.335/0.811906=32.436$ gives $\zeta_{\max}=1.22\times10^{14}$. The computed errors bracket this: $N=62$ with $1.131\times10^{14}$ leaves $1.064\times10^{-6}$ Eh, and $N=63$ with $1.81\times10^{14}$ is the first basis below the mark. From $10^{-3}$ Eh ($N=45$) to $10^{-6}$ Eh takes 18 functions, against $3\times6.03=18.1$, and $\zeta_{\max}$ grows by 4722, against $1000^{1/\gamma}=4955$; the two agree within the step $\beta$ of the exponent ladder.

The law also holds further out than the power counting promises. Scaling the $N=52$ error back 29 steps gives $4.8336\times10^{-5}\times e^{29\times0.38160}=3.09$ Eh, and the computed error at $N=23$ is 3.119 Eh, about 1 % higher, although there $2c^2R/Z=(2.204\times10^5/1.238\times10^6)^{1/2}=0.42$ is not small. The coefficient of the correction is evidently small in this basis, and I have not derived it.

The sequence converges, up to a floor left at fixed $\zeta_1$ and $\beta$. Removing the geometric term with $q=\beta^{-\gamma}$ through $(\tilde E_{73}-q\tilde E_{72})/(1-q)$ leaves $3\times10^{-11}$ Eh relative to the closed form, tested to be below $10^{-7}$ Eh. "Poor convergence" therefore means a small power, not a wrong limit.

**Q.** Poor compared with what? The Schrödinger wave function has a cusp that Gaussians miss as well.

**A.** It does, and the same counting gives a larger power. The 1s function is $P/r=g_0e^{-Zr}=g_0(1-Zr+\dots)$ with $g_0^2=4Z^3$. The constant term has the form of the basis, and the first term that an even function cannot match is $-g_0Zr$. The dilation argument applied to this term gives $\delta=r\,g_0ZR\,G(r/R)$. The kinetic operator is $\tfrac12D^\dagger D=-\tfrac12d^2/dr^2$, so the analogue of (2) is $\int[\tfrac12(D\delta)^2+(V-E)\delta^2]dr$. With $D\delta=r(\delta/r)'=r\,g_0Z\,G'(x)$ the kinetic part is $\tfrac12g_0^2Z^2R^3\int x^2G'^2dx$, while the potential part scales as $g_0^2Z^3R^4$ and is smaller by $ZR$. The error therefore falls as $Z^5\zeta_{\max}^{-3/2}$ for $ZR\ll1$. The measured power for $Z=80$ is 1.4995, tested against 1.5 to 0.03. From $N=33$ to $38$ the error drops from $2.82\times10^{-5}$ to $8.32\times10^{-7}$ Eh, a ratio 0.0295 equal to $1.6^{-7.5}$. A decade costs 3.27 functions instead of 6.03, a ratio $3/(2\gamma)=1.85$, and $10^{-6}$ Eh is reached at $1.43\times10^9$ bohr$^{-2}$, five orders of magnitude below the Dirac exponent.

For a point nucleus the basis error falls as $\zeta_{\max}^{-\gamma}$, a law derived under two stated assumptions and matched by the mercury numbers, while the Schrödinger cusp gives $\zeta_{\max}^{-3/2}$. It remains to reconcile the two powers as $Z/c\to0$ and to find what changes when the nucleus has a finite size.
